# Scharfetter–Gummel flux: exactness in a linear potential and positive densities: test program

```python
# RESULT UNDER TEST: for a linear potential in a cell of length h, the steady
# source-free electron flux to the right is
#     F = (D/h) * [B(-delta)*n_left - B(delta)*n_right],  B(x)=x/(exp(x)-1),
# delta = (psi_right-psi_left)/V_T, D = mobility*V_T, V_T = kT/q.
# The electric current density is -q*F.  The box scheme built from F gives
# positive densities for positive contacts, generation >= 0 and loss rate >= 0.
# Reduced potential u = psi/V_T.  Device lengths are in cm unless named otherwise.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

mp.mp.dps = 100


def bernoulli(x):
    """Stable x/(exp(x)-1) for either sign of x."""
    x = np.asarray(x, dtype=float)
    size = np.abs(x)
    safe = np.where(size == 0, 1.0, size)
    upwind = np.where(size == 0, 1.0, -safe / np.expm1(-safe))
    return np.where(x > 0, upwind * np.exp(-size), upwind)


def rates(x, u, diffusion):
    """Transfer rates per cell: rightward from left node, leftward from right node."""
    scale = diffusion / np.diff(x)
    delta = np.diff(u)
    return scale * bernoulli(-delta), scale * bernoulli(delta)


def solve_positive(right, left, loss, source, n_first, n_last):
    """Tridiagonal elimination without any subtraction."""
    count = len(right) - 1
    pivot, load = np.zeros(count), np.zeros(count)
    surplus = left[0] + loss[0]
    load[0] = source[0] + right[0] * n_first
    pivot[0] = right[1] + surplus
    for m in range(1, count):
        surplus = loss[m] + left[m] * surplus / pivot[m - 1]
        load[m] = source[m] + right[m] * load[m - 1] / pivot[m - 1]
        pivot[m] = right[m + 1] + surplus
    n = np.zeros(count + 2)
    n[0], n[-1] = n_first, n_last
    for m in range(count - 1, -1, -1):
        n[m + 1] = (load[m] + left[m + 1] * n[m + 2]) / pivot[m]
    return n


def solve_reference(right, left, loss, source, n_first, n_last):
    """Ordinary matrix solution with 100 digits, valid for any signs."""
    right = [mp.mpf(v) for v in right]
    left = [mp.mpf(v) for v in left]
    count = len(right) - 1
    matrix, load = mp.zeros(count, count), mp.zeros(count, 1)
    for m in range(count):
        matrix[m, m] = right[m + 1] + left[m] + mp.mpf(float(loss[m]))
        load[m] = mp.mpf(float(source[m]))
        if m > 0:
            matrix[m, m - 1] = -right[m]
        if m < count - 1:
            matrix[m, m + 1] = -left[m + 1]
    load[0] += right[0] * mp.mpf(float(n_first))
    load[count - 1] += left[count] * mp.mpf(float(n_last))
    answer = mp.lu_solve(matrix, load)
    return np.array([n_first] + [float(v) for v in answer] + [n_last])


def exact_by_quadrature(x, u, diffusion, n_first, n_last):
    """Source-free solution from integrals of exp(-u)/D."""
    parts = []
    for k in range(len(x) - 1):
        h, du = x[k + 1] - x[k], u[k + 1] - u[k]
        value = quad(lambda s: np.exp(-u[k] - du * s), 0, 1,
                     epsabs=0, epsrel=1e-12)[0]
        parts.append(value * h / diffusion[k])
    total = np.concatenate(([0.0], np.cumsum(parts)))
    start = n_first * np.exp(-u[0])
    flux = (start - n_last * np.exp(-u[-1])) / total[-1]
    return np.exp(u) * (start - flux * total), flux


# Stable evaluation of B against high precision.
for value in (-600.0, -3.0, -1e-12, 1e-12, 0.5, 40.0, 600.0):
    reference = float(mp.mpf(value) / mp.expm1(mp.mpf(value)))
    assert abs(float(bernoulli(value)) / reference - 1) < 1e-13
naive_error = abs(1e-12 / (np.exp(1e-12) - 1) / float(bernoulli(1e-12)) - 1)

# One cell: start at the left density with the derived flux and integrate.
cell_error = 0.0
for delta in (-5.0, -1.0, 0.0, 0.3, 2.5, 5.0):
    for n_a, n_b in ((1.0, 3.0), (2.0, 0.1)):
        flux = float(bernoulli(-delta) * n_a - bernoulli(delta) * n_b)
        s = np.linspace(0, 1, 11)
        path = solve_ivp(lambda t, n: delta * n - flux, (0, 1), [n_a],
                         method="DOP853", t_eval=s, rtol=1e-12, atol=1e-14)
        weight = s if delta == 0 else np.expm1(delta * s) / np.expm1(delta)
        profile = n_a + (n_b - n_a) * weight
        assert path.success and path.y[0].min() > 0
        cell_error = max(cell_error, np.max(np.abs(path.y[0] - profile)))
        factor = 1.0 if delta == 0 else delta / 2 / np.tanh(delta / 2)
        centred_form = delta * (n_a + n_b) / 2 - factor * (n_b - n_a)
        assert abs(centred_form - flux) < 1e-12
assert cell_error < 1e-8

# Joined unequal cells with different diffusion constants.
x_test = np.array([0.0, 0.3, 1.0, 1.2, 2.1, 2.5])
u_test = np.array([0.0, 2.7, -1.1, 0.4, 3.5, 1.0])
d_test = np.array([1.0, 0.4, 2.0, 0.7, 1.5])
r_test, l_test = rates(x_test, u_test, d_test)
n_test = solve_positive(r_test, l_test, np.zeros(4), np.zeros(4), 1.0, 0.2)
n_quad, f_quad = exact_by_quadrature(x_test, u_test, d_test, 1.0, 0.2)
f_test = r_test * n_test[:-1] - l_test * n_test[1:]
assert np.allclose(n_test, n_quad, rtol=1e-9, atol=0)
assert np.allclose(f_test, f_quad, rtol=1e-8, atol=0)

# Random rough potentials, meshes, losses and sources.
rng = np.random.default_rng(12)
trials, random_error = 60, 0.0
largest_step = 0.0
for trial in range(trials):
    x_r = np.concatenate(([0.0], np.cumsum(rng.uniform(0.1, 2.0, 9))))
    u_r = rng.uniform(-30, 30, 10)
    loss_r = rng.uniform(0, 1, 8) * rng.integers(0, 2, 8)
    source_r = rng.uniform(0, 1, 8) * rng.integers(0, 2, 8)
    right_r, left_r = rates(x_r, u_r, np.ones(9))
    n_r = solve_positive(right_r, left_r, loss_r, source_r, 1.0, 0.5)
    right_mp, left_mp = [], []
    for h, du in zip(np.diff(x_r), np.diff(u_r)):
        h, du = mp.mpf(float(h)), mp.mpf(float(du))
        right_mp.append(-du / mp.expm1(-du) / h)
        left_mp.append(du / mp.expm1(du) / h)
    n_mp = solve_reference(right_mp, left_mp, loss_r, source_r, 1.0, 0.5)
    assert n_r.min() > 0 and n_mp.min() > 0
    random_error = max(random_error, np.max(np.abs(n_r / n_mp - 1)))
    largest_step = max(largest_step, np.max(np.abs(np.diff(u_r))))
assert random_error < 1e-11

# A two-node well defeats ordinary double-precision elimination.
well_depth = 45.0
r_w, l_w = rates(np.arange(4.0), np.array([0, well_depth, well_depth, 0]), np.ones(3))
ordinary_pivot = (r_w[2] + l_w[1]) - r_w[1] * l_w[1] / (r_w[1] + l_w[0])
safe_pivot = r_w[2] + l_w[1] * l_w[0] / (r_w[1] + l_w[0])
n_well = solve_positive(r_w, l_w, np.zeros(2), np.zeros(2), 1.0, 1.0)
assert ordinary_pivot == 0 and safe_pivot > 0
assert np.allclose(n_well[1:3], np.exp(well_depth), rtol=1e-12)

# InP channel; rough typical material values and chosen operating values.
q, k_b = const.e, const.k
temperature, mobility, field = 300.0, 4000.0, 1000.0
length, n_source, n_drain = 4e-4, 1e11, 1e12
v_t = k_b * temperature / q
diffusion = mobility * v_t
velocity = mobility * field


def channel(cells, lifetime=np.inf):
    x = np.linspace(0, length, cells + 1)
    u = field * x / v_t
    right, left = rates(x, u, np.full(cells, diffusion))
    loss = np.full(cells - 1, length / cells / lifetime)
    n = solve_positive(right, left, loss, np.zeros(cells - 1), n_source, n_drain)
    return x, u, n, right * n[:-1] - left * n[1:]


def centred(cells):
    h = length / cells
    delta = field * h / v_t
    right = np.full(cells, diffusion / h * (1 + delta / 2))
    left = np.full(cells, diffusion / h * (1 - delta / 2))
    zero = np.zeros(cells - 1)
    n = solve_reference(right, left, zero, zero, n_source, n_drain)
    ratio = (1 + delta / 2) / (1 - delta / 2)
    growing = (n_drain - n_source) / (ratio ** cells - 1)
    formula = n_source - growing + growing * ratio ** np.arange(cells + 1)
    assert np.allclose(n, formula, rtol=1e-9)
    return n, right[0] * n[0] - left[0] * n[1], ratio


x4, u4, n4, f4 = channel(4)
n_exact, f_exact = exact_by_quadrature(x4, u4, np.full(4, diffusion), n_source, n_drain)
assert np.allclose(n4, n_exact, rtol=1e-8, atol=0)
assert np.allclose(f4, f_exact, rtol=1e-8, atol=0)
delta4 = u4[1] - u4[0]
c4, fc4, ratio4 = centred(4)
c8, fc8, ratio8 = centred(8)
assert delta4 > 2 > delta4 / 2
assert c4.min() < 0 < c8.min()

# Weak potential curvature in one cell, checked by quadrature.
curvature = 0.02
curve_results = []
for delta in (0.01, delta4):
    plain = quad(lambda s: np.exp(-delta * s), 0, 1, epsabs=1e-13)[0]
    bent = quad(lambda s: np.exp(-delta * s + curvature * s * (1 - s) / 2),
                0, 1, epsabs=1e-13)[0]
    measured = plain / bent - 1
    predicted = -curvature / 2 * (1 / np.tanh(delta / 2) / delta - 2 / delta ** 2)
    assert abs(measured / predicted - 1) < 0.01  # next order in curvature
    curve_results.append((measured, predicted))
assert abs(curve_results[0][1] / (-curvature / 12) - 1) < 1e-4

# Linear recombination: continuous solution and second-order convergence.
lifetime = 2e-9
root = np.sqrt(velocity ** 2 + 4 * diffusion / lifetime)
grow, decay = (velocity + root) / (2 * diffusion), (velocity - root) / (2 * diffusion)
amp_decay, amp_grow = np.linalg.solve(
    [[1, np.exp(-grow * length)], [np.exp(decay * length), 1]], [n_source, n_drain])


def lossy_density(x):
    return amp_decay * np.exp(decay * x) + amp_grow * np.exp(grow * (x - length))


def lossy_flux(x):
    slope = (decay * amp_decay * np.exp(decay * x)
             + grow * amp_grow * np.exp(grow * (x - length)))
    return velocity * lossy_density(x) - diffusion * slope


loss_errors = []
for cells in (4, 64, 128):
    x_l, _, n_l, _ = channel(cells, lifetime)
    loss_errors.append(np.max(np.abs(n_l / lossy_density(x_l) - 1)))
order = np.log2(loss_errors[1] / loss_errors[2])
assert abs(order - 2) < 0.1
lost_fraction = 1 - lossy_flux(length) / lossy_flux(0.0)
total_loss = quad(lossy_density, 0, length, epsabs=0, epsrel=1e-11)[0] / lifetime
assert abs(total_loss / lossy_flux(0.0) / lost_fraction - 1) < 1e-7

# Sizes of neglected effects, using rough InP material values.
hole_density, hole_mobility, permittivity = 1e16, 150.0, 12.5
mass_ratio, hole_mass_ratio, gap = 0.08, 0.6, 1.34
energy_time, peak_field, breakdown_field, heat_conductivity = 1e-12, 1e4, 5e5, 0.7
mass = mass_ratio * const.m_e
thermal_speed = np.sqrt(8 * k_b * temperature / (np.pi * mass))
free_path_nm = mobility * 1e-4 * mass / q * thermal_speed * 1e9
layer_nm = v_t / field * 1e7
debye_nm = np.sqrt(permittivity * const.epsilon_0 * v_t / (q * hole_density * 1e6)) * 1e9
heating = mobility * field ** 2 * energy_time / (1.5 * v_t)
band_factor = 2 * (2 * np.pi * const.m_e * k_b * temperature / const.h ** 2) ** 1.5 / 1e6
n_c, n_v = band_factor * mass_ratio ** 1.5, band_factor * hole_mass_ratio ** 1.5
thermal_minority = n_c * n_v * np.exp(-gap / v_t) / hole_density
x_f = np.linspace(0, length, 2001)
layer = np.exp(field * (x_f - length) / v_t)
n_f = n_source + (n_drain - n_source) * layer
slope_f = (n_drain - n_source) * layer * field / v_t
field_ratio = ((hole_mobility * hole_density
                + (mobility - hole_mobility) * v_t * slope_f / field)
               / (hole_mobility * hole_density + (mobility + hole_mobility) * n_f))
field_change = np.max(np.abs(field_ratio - 1))
joule_rise = (q * hole_density * hole_mobility * field ** 2
              * length ** 2 / (8 * heat_conductivity))

print(f"Temperature: {temperature:.0f} K; V_T: {v_t*1e3:.3f} mV")
print(f"Electron mobility, rough: {mobility:.0f} cm2/Vs")
print(f"Diffusion constant: {diffusion:.2f} cm2/s")
print(f"Field: {field/1e3:.1f} kV/cm; drift speed: {velocity:.2e} cm/s")
print(f"Channel length: {length*1e7:.0f} nm; cell: {length*1e7/4:.0f} nm")
print(f"Total potential rise: {field*length:.3f} V")
print(f"Delta per cell, 4 cells: {delta4:.4f}; 8 cells: {delta4/2:.4f}")
print(f"B(Delta): {float(bernoulli(delta4)):.6f}; B(-Delta): {float(bernoulli(-delta4)):.6f}")
for i in range(5):
    print(f"Node {i} density SG, exact, centred: {n4[i]:.5e}, {n_exact[i]:.5e}, {c4[i]:.5e} cm^-3")
print(f"Flux SG: {f4[0]:.6e}; exact: {f_exact:.6e} cm^-2 s^-1")
print(f"Current density SG: {-q*f4[0]:.6e} A/cm2")
print(f"Current density centred, 4 cells: {-q*fc4:.6e} A/cm2")
print(f"Centred flux error, 4 cells: {100*(fc4/f_exact-1):.3f} %")
print(f"Centred ratio, 4 cells: {ratio4:.4f}; 8 cells: {ratio8:.3f}")
print(f"Centred minimum density, 8 cells: {c8.min():.5e} cm^-3")
print(f"Centred flux error, 8 cells: {100*(fc8/f_exact-1):.2e} %")
print(f"One-cell ODE largest error: {cell_error:.1e} (scaled density)")
print(f"Random trials: {trials}; largest |Delta|: {largest_step:.2f}")
print(f"Random trials largest relative error: {random_error:.1e}")
print(f"Naive B relative error at x=1e-12: {naive_error:.2e}")
print(f"Well depth: {well_depth:.0f} V_T = {well_depth*v_t:.3f} V")
print(f"Well ordinary pivot: {ordinary_pivot:.1e}; safe pivot: {safe_pivot:.3e}")
print(f"Well density / contact density: {n_well[1]:.4e}")
print(f"Curvature h^2 u'': {curvature:.3f}")
for delta, pair in zip((0.01, delta4), curve_results):
    print(f"Flux change at Delta {delta:.3f}: quadrature {100*pair[0]:.4f} %, formula {100*pair[1]:.4f} %")
print(f"Lifetime, rough: {lifetime*1e9:.1f} ns; transit: {length/velocity*1e12:.1f} ps")
print(f"Flux lost by recombination: {100*lost_fraction:.2f} %")
print(f"SG density error with loss, 4 cells: {100*loss_errors[0]:.3f} %")
print(f"SG density error, 64 cells: {100*loss_errors[1]:.2e} %")
print(f"SG density error, 128 cells: {100*loss_errors[2]:.2e} %; order: {order:.3f}")
print(f"Hole density: {hole_density:.1e} cm^-3; mobility, rough: {hole_mobility:.0f} cm2/Vs")
print(f"Largest field change by electrons, quasi-neutral at fixed total current: {100*field_change:.4f} %")
print(f"Hole Debye length: {debye_nm:.1f} nm; drain layer: {layer_nm:.1f} nm")
print(f"Electron mass, rough: {mass_ratio:.2f} m_e; mean free path: {free_path_nm:.1f} nm")
print(f"Free path / drain layer: {free_path_nm/layer_nm:.3f}")
print(f"Energy relaxation, rough: {energy_time*1e12:.1f} ps; carrier heating where density is uniform: {100*heating:.1f} %")
print(f"N_c: {n_c:.2e} cm^-3; drain density / N_c: {n_drain/n_c:.1e}")
print(f"Thermal minority density, rough: {thermal_minority:.1e} cm^-3")
print(f"Field / intervalley peak field, rough: {field/peak_field:.2f}")
print(f"Field / breakdown field, rough: {field/breakdown_field:.4f}")
print(f"Gap, rough: {gap:.2f} eV; band tunnelling length: {gap/field*1e7:.0f} nm")
print(f"Nonparabolicity scale kT/gap: {100*v_t/gap:.2f} %")
print(f"Joule temperature rise, ends cooled: {joule_rise:.4f} K")
print(f"Delta per cell at 400 K: {delta4*temperature/400:.4f}")
print("all good")
```

Printed output:

```
Temperature: 300 K; V_T: 25.852 mV
Electron mobility, rough: 4000 cm2/Vs
Diffusion constant: 103.41 cm2/s
Field: 1.0 kV/cm; drift speed: 4.00e+06 cm/s
Channel length: 4000 nm; cell: 1000 nm
Total potential rise: 0.400 V
Delta per cell, 4 cells: 3.8682; 8 cells: 1.9341
B(Delta): 0.082556; B(-Delta): 3.950729
Node 0 density SG, exact, centred: 1.00000e+11, 1.00000e+11, 1.00000e+11 cm^-3
Node 1 density SG, exact, centred: 1.00008e+11, 1.00008e+11, 6.13186e+10 cm^-3
Node 2 density SG, exact, centred: 1.00393e+11, 1.00393e+11, 1.82822e+11 cm^-3
Node 3 density SG, exact, centred: 1.18807e+11, 1.18807e+11, -1.98836e+11 cm^-3
Node 4 density SG, exact, centred: 1.00000e+12, 1.00000e+12, 1.00000e+12 cm^-3
Flux SG: 3.999993e+17; exact: 3.999993e+17 cm^-2 s^-1
Current density SG: -6.408696e-02 A/cm2
Current density centred, 4 cells: -5.810083e-02 A/cm2
Centred flux error, 4 cells: -9.341 %
Centred ratio, 4 cells: -3.1411; 8 cells: 59.685
Centred minimum density, 8 cells: 1.00000e+11 cm^-3
Centred flux error, 8 cells: 1.72e-04 %
One-cell ODE largest error: 2.5e-11 (scaled density)
Random trials: 60; largest |Delta|: 58.60
Random trials largest relative error: 4.4e-16
Naive B relative error at x=1e-12: 8.89e-05
Well depth: 45 V_T = 1.163 V
Well ordinary pivot: 0.0e+00; safe pivot: 2.576e-18
Well density / contact density: 3.4934e+19
Curvature h^2 u'': 0.020
Flux change at Delta 0.010: quadrature -0.1666 %, formula -0.1667 %
Flux change at Delta 3.868: quadrature -0.1358 %, formula -0.1359 %
Lifetime, rough: 2.0 ns; transit: 100.0 ps
Flux lost by recombination: 7.77 %
SG density error with loss, 4 cells: 0.011 %
SG density error, 64 cells: 5.16e-05 %
SG density error, 128 cells: 1.29e-05 %; order: 1.999
Hole density: 1.0e+16 cm^-3; mobility, rough: 150 cm2/Vs
Largest field change by electrons, quasi-neutral at fixed total current: 0.0455 %
Hole Debye length: 42.3 nm; drain layer: 258.5 nm
Electron mass, rough: 0.08 m_e; mean free path: 69.2 nm
Free path / drain layer: 0.268
Energy relaxation, rough: 1.0 ps; carrier heating where density is uniform: 10.3 %
N_c: 5.68e+17 cm^-3; drain density / N_c: 1.8e-06
Thermal minority density, rough: 2.0e-02 cm^-3
Field / intervalley peak field, rough: 0.10
Field / breakdown field, rough: 0.0020
Gap, rough: 1.34 eV; band tunnelling length: 13400 nm
Nonparabolicity scale kT/gap: 1.93 %
Joule temperature rise, ends cooled: 0.0069 K
Delta per cell at 400 K: 2.9011
all good
```
